**Stable polar mode, unstable X point and a polar minimum in fluorite models**

The program examines a rigid-ion fluorite crystal with three oxygen patterns: the polar mode P, the zone-boundary mode X2- (amplitude Q) and an X5+ mode (amplitude R). It asserts that force constants from dipole sums agree with those from Ewald energies of a displaced 12-atom cell, and that each mode changes sign at its derived threshold. For the chosen parameters the polar mode is stable at 242 cm⁻¹, while X2- is unstable at 139i cm⁻¹. A separate dynamical matrix confirms these modes, and the program asserts that no point of an 8×8×8 wavevector mesh has a lower squared frequency than X2-. The trilinear coefficient of PQR, −12.7 eV/Å³ per oxygen, is asserted against finite differences. The coupling softens a mixed (P,R) direction: at a frozen Q of 0.20 Å the lower eigenvalue of the printed curvature matrix is only 0.03 eV/Å², and at the energy minimum along Q (0.295 Å, not computed by this program) it is −0.09 eV/Å². This instability does not make the rigid-ion crystal polar, because with all ions free in the fixed cell there are nonpolar structures of lower energy than the polar state formed by these three patterns. For a separate bounded dimensionless energy, direct minimization confirms a polar global minimum at −0.266, below the nonpolar −0.250, although the polar curvature at the cubic point is positive. With the trilinear coupling removed, the polarization of the minimum vanishes.

## Verification by program

```python
# Result under test: a fluorite crystal can have a stable polar zone-centre mode
# and an unstable X-point oxygen mode, and a polar minimum can still arise from
# the trilinear coupling of P (polar), Q (X2-) and R (X5+).
# Rigid ions: charges +2q,-q; repulsion C exp(-r/rho) on nearest Hf-O bonds.
# a: cubic edge; b=a/2: oxygen spacing; r0: bond length; K: force constant per O.
# Lengths in angstrom, energies in eV, masses in atomic mass units.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.special import erfc, k0
from scipy.optimize import minimize
from pyscf.data.elements import MASSES

a, rho, q = 5.1, 0.375, 2.0
b, r0 = a / 2, np.sqrt(3) * a / 4
ke = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10
m_hf, m_o = MASSES[72], MASSES[8]
to_cm = np.sqrt(sc.e / 1e-20 / sc.atomic_mass) / (2 * np.pi * sc.c * 100)

# ---------- energy of the 12-atom cubic cell, by Ewald summation ----------
hf_sites = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
o_index = np.array(list(itertools.product([0, 1], repeat=3)))
sites = np.vstack([hf_sites, (o_index + 0.5) / 2])
charges = np.array([2 * q] * 4 + [-q] * 8)
images = np.array(list(itertools.product([-1, 0, 1], repeat=3)))
n_all = np.array(list(itertools.product(range(-10, 11), repeat=3)))
n_sq = (n_all**2).sum(1)
n_rec = n_all[(n_sq > 0) & (n_sq <= 110)]
bonds = []
for h in range(4):
    for s in itertools.product([-1, 1], repeat=3):
        target = hf_sites[h] + np.array(s) / 4
        gap = sites[4:] - target
        gap -= np.round(gap)
        bonds.append((h, 4 + int(np.argmin((gap**2).sum(1))), s))
bond_hf = np.array([x[0] for x in bonds])
bond_o = np.array([x[1] for x in bonds])
bond_dir = np.array([x[2] for x in bonds]) / 4


def coulomb_energy(u, edge):
    x = sites + u / edge
    eta = 5.6
    d = x[:, None] - x[None]
    d -= np.round(d)
    r = np.linalg.norm(d[:, :, None] + images, axis=-1)
    r[r < 1e-9] = np.inf
    real = 0.5 * np.sum(charges[:, None, None] * charges[None, :, None]
                        * erfc(eta * r) / r)
    g2 = 4 * np.pi**2 * (n_rec**2).sum(1)
    amp = np.exp(2j * np.pi * (n_rec @ x.T)) @ charges
    rec = 2 * np.pi * np.sum(np.exp(-g2 / (4 * eta**2)) / g2 * abs(amp)**2)
    return ke / edge * (real + rec - eta / np.sqrt(np.pi) * np.sum(charges**2))


madelung_energy = coulomb_energy(np.zeros((12, 3)), a) / 4
M = -madelung_energy * r0 / (ke * q**2)


def prefactor(length):
    return M * ke * q**2 / (8 * r0**2) * length * np.exp(r0 / length)


def energy(u, length=rho, edge=a):
    vec = bond_dir * edge + u[bond_o] - u[bond_hf]
    rep = prefactor(length) * np.exp(-np.linalg.norm(vec, axis=1) / length)
    return coulomb_energy(u, edge) + rep.sum()


sign_q = (-1.0)**(o_index[:, 0] + o_index[:, 1])
sign_r = (-1.0)**o_index[:, 2]


def pattern(amplitudes):
    P, Q, R = amplitudes
    u = np.zeros((12, 3))
    u[4:, 0], u[4:, 1], u[4:, 2] = P, R * sign_r, Q * sign_q
    return u


def curvature(axis, length=rho, base=(0, 0, 0), h=0.02):
    e = np.eye(3)[axis]
    f = [energy(pattern(np.array(base) + n * h * e), length)
         for n in (-2, -1, 0, 1, 2)]
    return (-f[0] + 16*f[1] - 30*f[2] + 16*f[3] - f[4]) / (12 * h**2) / 8


zero = np.zeros((12, 3))
slope = (energy(zero, edge=a + 1e-3) - energy(zero, edge=a - 1e-3)) / 2e-3
assert abs(slope) < 1e-3


# ---------- closed expressions with dipole column sums ----------
def column_sum(kx, ky, kz):
    # zz dipole field on a simple cubic lattice of unit spacing
    n = np.arange(1, 20001)
    total = 4 * np.sum(np.cos(kz * n) / n**3)
    p = np.abs(2 * np.pi * np.arange(-6, 7) + kz)
    p = p[p > 1e-9]
    for x, y in itertools.product(range(-10, 11), repeat=2):
        if x or y:
            total -= 2 * np.cos(kx*x + ky*y) * np.sum(p**2 * k0(p*np.hypot(x, y)))
    return total


lam = np.array([4 * np.pi / 3, column_sum(np.pi, np.pi, 0),
                -0.5 * column_sum(0, 0, np.pi)])
lam_w = column_sum(np.pi, np.pi / 2, 0)
unit = ke * q**2 / b**3
S = M * ke * q**2 * (r0 / rho - 2) / (6 * r0**3)
K = S - lam * unit
K_w = S - lam_w * unit
K_frozen = np.array([curvature(i) for i in range(3)])
assert np.allclose(K, K_frozen, atol=1e-4)
assert K[0] > 0 and K[1] < 0 and K[2] > 0
threshold = 2 + 6 * lam * (r0 / b)**3 / M
for i in range(3):
    assert curvature(i, r0 / (threshold[i] + 0.02)) > 0
    assert curvature(i, r0 / (threshold[i] - 0.02)) < 0

# ---------- full dynamical matrix of the three-atom primitive cell ----------
A = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
B = 2 * np.pi * np.linalg.inv(A).T
tau = a * np.array([[0, 0, 0], [.25, .25, .25], [.75, .75, .75]])
z = np.array([2 * q, -q, -q])
masses = np.repeat([m_hf, m_o, m_o], 3)
L = np.array(list(itertools.product(range(-4, 5), repeat=3))) @ A
G = np.array(list(itertools.product(range(-6, 7), repeat=3))) @ B
eta_p = 4 / a
volume = abs(np.linalg.det(A))
pair_tables = []
for i, j in itertools.product(range(3), repeat=2):
    shift = tau[j] - tau[i]
    vec = L + shift
    r = np.linalg.norm(vec, axis=1)
    vec, r = vec[r > 1e-8], r[r > 1e-8]
    gauss = 2 * eta_p / np.sqrt(np.pi) * np.exp(-(eta_p * r)**2)
    iso = erfc(eta_p * r) / r**3 + gauss / r**2
    aniso = 3 * erfc(eta_p*r) / r**5 + gauss * (3 / r**4 + 2 * eta_p**2 / r**2)
    outer = vec[:, :, None] * vec[:, None, :]
    tensor = aniso[:, None, None] * outer - iso[:, None, None] * np.eye(3)
    near = np.zeros_like(tensor)
    if (i == 0) != (j == 0):
        sel = abs(r - r0) < 1e-6
        d1 = -prefactor(rho) / rho * np.exp(-r0 / rho)
        d2 = -d1 / rho
        near[sel] = (d2 - d1/r0) * outer[sel] / r0**2 + d1 / r0 * np.eye(3)
    pair_tables.append((i, j, vec, tensor.reshape(-1, 9),
                        near.reshape(-1, 9), np.exp(1j * G @ shift)))


def pair_blocks(k):
    kv = G - k
    k2 = (kv**2).sum(1)
    ok = k2 > 1e-12
    weight = np.zeros(len(k2))
    weight[ok] = np.exp(-k2[ok] / (4 * eta_p**2)) / k2[ok]
    rec = (-4 * np.pi / volume * weight[:, None, None]
           * kv[:, :, None] * kv[:, None, :]).reshape(-1, 9)
    out = np.zeros((3, 3, 3, 3), complex)
    for i, j, vec, tensor, near, gphase in pair_tables:
        phase = np.exp(1j * vec @ k)
        t = (phase @ tensor + gphase @ rec).reshape(3, 3)
        if i == j:
            t = t + 4 * eta_p**3 / (3 * np.sqrt(np.pi)) * np.eye(3)
        out[i, j] = -ke * z[i] * z[j] * t - (phase @ near).reshape(3, 3)
    return out


onsite = -pair_blocks(np.zeros(3)).sum(axis=1)


def squared_frequencies(k):
    f = pair_blocks(np.asarray(k, float))
    for i in range(3):
        f[i, i] += onsite[i]
    d = f.transpose(0, 2, 1, 3).reshape(9, 9)
    d = d / np.sqrt(np.outer(masses, masses))
    return np.linalg.eigvalsh((d + d.conj().T) / 2)


def wavenumber(w2):
    return np.sign(w2) * np.sqrt(abs(w2)) * to_cm


w_gamma = squared_frequencies([0, 0, 0])
w_x = squared_frequencies([0, 0, 2 * np.pi / a])
w_w = squared_frequencies([2 * np.pi / a, np.pi / a, 0])
w_l = squared_frequencies([np.pi / a] * 3)
to_formula = 2 * K[0] * (1 / m_hf + 1 / (2 * m_o))
assert np.max(abs(w_gamma[:3])) < 1e-6 and w_gamma[3] > 0
assert np.sum(abs(w_gamma - to_formula) < 1e-5) == 3
assert abs(w_x[0] * m_o - K[1]) < 1e-4 and np.sum(w_x < 0) == 1
assert np.min(abs(w_w * m_o - K_w)) < 1e-4
mesh = np.array(list(itertools.product(range(8), repeat=3))) / 8 @ B
lowest = np.array([squared_frequencies(k)[0] for k in mesh])
assert lowest.min() >= w_x[0] - 1e-7
unstable_fraction = np.mean(lowest < -1e-6)

# ---------- anharmonic coupling of the three patterns ----------
for axis in range(3):
    plus = pattern((0, 0.15, 0))
    minus = plus.copy()
    plus[4:, axis] += 0.1
    minus[4:, axis] -= 0.1
    assert abs(energy(plus) - energy(minus)) < 1e-7


def mixed_third(h):
    return sum(np.prod(s) * energy(pattern(h * np.array(s)))
               for s in itertools.product([-1, 1], repeat=3)) / (8 * h**3) / 8


g_frozen = (4 * mixed_third(0.02) - mixed_third(0.04)) / 3
d1 = -M * ke * q**2 / (8 * r0**2)
d2, d3 = -d1 / rho, d1 / rho**2
g_bond = 4 / (3 * np.sqrt(3)) * (d3 - 3 * d2 / r0 + 3 * d1 / r0**2)
odd = np.arange(-41, 42, 2)
X, Y, Z = np.meshgrid(odd, odd, odd, indexing="ij")
product = (X * Y * Z).astype(float)
chosen = (X * Y * Z) % 4 == 1
octupole = np.sum((product / (X**2 + Y**2 + Z**2)**3.5)[chosen])
g_coulomb = 30 * ke * q**2 * octupole / (a / 4)**4
g = g_bond + g_coulomb
assert abs(g - g_frozen) < 0.02 and abs(g) > 1
Q_critical = np.sqrt(K[0] * K[2]) / abs(g)

Q_fixed, h = 0.2, 0.01
hpp = curvature(0, base=(0, Q_fixed, 0))
hrr = curvature(2, base=(0, Q_fixed, 0))
hpr = sum(s * t * energy(pattern((s*h, Q_fixed, t*h)))
          for s in (-1, 1) for t in (-1, 1)) / (4 * h**2) / 8
hybrid = np.linalg.eigvalsh([[hpp, hpr], [hpr, hrr]])
dE_Q = (energy(pattern((0, Q_fixed, 0))) - energy(zero)) / 4 * 1000

# ---------- bounded dimensionless energy with a stable polar mode ----------
alpha, gamma = 2.1, 2.0


def landau(v, coupling):
    P, Q, R = v
    return (-Q**2/2 + Q**4/4 + alpha*(P**2 + R**2)/2
            - coupling*P*Q*R + (P**4 + R**4)/4)


def global_minimum(coupling):
    rng = np.random.default_rng(4)
    runs = [minimize(landau, rng.uniform(-2, 2, 3), args=(coupling,),
                     method="BFGS", options={"gtol": 1e-7}) for _ in range(60)]
    return min(runs, key=lambda run: run.fun)


roots = np.roots([1, 0, -(1 + gamma**2), gamma * alpha])
Q_polar = max(roots.real)
P_polar = np.sqrt(gamma * Q_polar - alpha)
F_polar = landau((P_polar, Q_polar, P_polar), gamma)
found = global_minimum(gamma)
control = global_minimum(0.0)
F_nonpolar = landau((0, 1, 0), gamma)
step = 1e-3


def landau_hessian(point):
    e = np.eye(3) * step
    x = np.array(point, float)
    return np.array([[sum(s*t*landau(x + s*e[i] + t*e[j], gamma)
                          for s in (-1, 1) for t in (-1, 1)) / (4*step**2)
                      for j in range(3)] for i in range(3)])


cubic_hessian = landau_hessian((0, 0, 0))
nonpolar_eigs = np.linalg.eigvalsh(landau_hessian((0, 1, 0)))
assert cubic_hessian[0, 0] > 0 and cubic_hessian[1, 1] < 0
assert nonpolar_eigs[0] > 0
assert abs(found.fun - F_polar) < 1e-7 and F_polar < F_nonpolar
assert np.allclose(abs(found.x), [P_polar, Q_polar, P_polar], atol=1e-4)
assert abs(control.x[0]) < 1e-4 and abs(control.fun - F_nonpolar) < 1e-7

# ---------- printed numbers ----------
print(f"cubic edge a = {a:.3f} angstrom")
print(f"repulsion length rho = {rho:.3f} angstrom")
print(f"charges Hf, O = {2*q:.1f}, {-q:.1f} e")
print(f"masses Hf, O = {m_hf:.3f}, {m_o:.3f} u")
print(f"bond length r = {r0:.4f} angstrom; r/rho = {r0/rho:.4f}")
print(f"Coulomb constant k_e e^2 = {ke:.5f} eV angstrom")
print(f"Madelung constant M = {M:.5f} (dimensionless)")
print(f"repulsion prefactor C = {prefactor(rho):.2f} eV")
print(f"common oxygen spring S = {S:.4f} eV/angstrom^2")
print(f"dipole unit k_e q^2/b^3 = {unit:.4f} eV/angstrom^2")
for i, name in enumerate(["polar P", "X2- Q", "X5+ R"]):
    print(f"{name}: dipole sum lambda = {lam[i]:.5f} (dimensionless)")
    print(f"{name}: K formula = {K[i]:.5f} eV/angstrom^2 per O")
    print(f"{name}: K frozen displacement = {K_frozen[i]:.5f} eV/angstrom^2 per O")
    print(f"{name}: stability threshold r/rho = {threshold[i]:.4f}")
print("Negative wavenumbers below denote imaginary frequencies")
print(f"Gamma TO wavenumber = {wavenumber(to_formula):.2f} cm^-1")
print(f"X2- wavenumber = {wavenumber(w_x[0]):.2f} cm^-1")
print(f"second-lowest X wavenumber = {wavenumber(w_x[1]):.2f} cm^-1")
print(f"lowest W wavenumber = {wavenumber(w_w[0]):.2f} cm^-1")
print(f"lowest L wavenumber = {wavenumber(w_l[0]):.2f} cm^-1")
print(f"W oxygen pattern: lambda = {lam_w:.5f}; K = {K_w:.5f} eV/angstrom^2")
print(f"lowest on 8x8x8 mesh = {wavenumber(lowest.min()):.2f} cm^-1")
print(f"fraction of mesh points unstable = {unstable_fraction:.4f}")
print(f"trilinear g, bond part = {g_bond:.4f} eV/angstrom^3 per O")
print(f"trilinear g, Coulomb part = {g_coulomb:.4f} eV/angstrom^3 per O")
print(f"trilinear g, total = {g:.4f} eV/angstrom^3 per O")
print(f"trilinear g, frozen displacement = {g_frozen:.4f} eV/angstrom^3 per O")
print(f"leading-order critical Q = {Q_critical:.4f} angstrom")
print(f"frozen Q = {Q_fixed:.2f} angstrom: energy = {dE_Q:.2f} meV per HfO2")
print(f"frozen Q: H_PP, H_RR, H_PR = {hpp:.4f}, {hrr:.4f}, {hpr:.4f} eV/angstrom^2")
print(f"frozen Q: Hessian eigenvalues = {hybrid[0]:.4f}, {hybrid[1]:.4f} eV/angstrom^2")
print(f"Landau alpha, gamma = {alpha:.2f}, {gamma:.2f} (dimensionless)")
print(f"Landau polar minimum P, Q, R = {P_polar:.5f}, {Q_polar:.5f}, {P_polar:.5f}")
print(f"Landau polar energy = {F_polar:.6f} (dimensionless)")
print(f"Landau nonpolar energy = {F_nonpolar:.6f} (dimensionless)")
print("Landau nonpolar Hessian eigenvalues = "
      + ", ".join(f"{v:.4f}" for v in nonpolar_eigs))
print(f"Landau control gamma=0: |P| = {abs(control.x[0]):.5f} (dimensionless)")
print("done: every assertion held")
```

Running it gives:

```
cubic edge a = 5.100 angstrom
repulsion length rho = 0.375 angstrom
charges Hf, O = 4.0, -2.0 e
masses Hf, O = 178.490, 15.999 u
bond length r = 2.2084 angstrom; r/rho = 5.8890
Coulomb constant k_e e^2 = 14.39965 eV angstrom
Madelung constant M = 5.03878 (dimensionless)
repulsion prefactor C = 1007.13 eV
common oxygen spring S = 17.4666 eV/angstrom^2
dipole unit k_e q^2/b^3 = 3.4737 eV/angstrom^2
polar P: dipole sum lambda = 4.18879 (dimensionless)
polar P: K formula = 2.91605 eV/angstrom^2 per O
polar P: K frozen displacement = 2.91605 eV/angstrom^2 per O
polar P: stability threshold r/rho = 5.2397
X2- Q: dipole sum lambda = 5.35358 (dimensionless)
X2- Q: K formula = -1.13006 eV/angstrom^2 per O
X2- Q: K frozen displacement = -1.13005 eV/angstrom^2 per O
X2- Q: stability threshold r/rho = 6.1406
X5+ R: dipole sum lambda = 4.84372 (dimensionless)
X5+ R: K formula = 0.64102 eV/angstrom^2 per O
X5+ R: K frozen displacement = 0.64103 eV/angstrom^2 per O
X5+ R: stability threshold r/rho = 5.7462
Negative wavenumbers below denote imaginary frequencies
Gamma TO wavenumber = 241.76 cm^-1
X2- wavenumber = -138.59 cm^-1
second-lowest X wavenumber = 104.38 cm^-1
lowest W wavenumber = -64.67 cm^-1
lowest L wavenumber = 122.29 cm^-1
W oxygen pattern: lambda = 5.09910; K = -0.24607 eV/angstrom^2
lowest on 8x8x8 mesh = -138.59 cm^-1
fraction of mesh points unstable = 0.1582
trilinear g, bond part = -64.9884 eV/angstrom^3 per O
trilinear g, Coulomb part = 52.3176 eV/angstrom^3 per O
trilinear g, total = -12.6709 eV/angstrom^3 per O
trilinear g, frozen displacement = -12.6708 eV/angstrom^3 per O
leading-order critical Q = 0.1079 angstrom
frozen Q = 0.20 angstrom: energy = -33.80 meV per HfO2
frozen Q: H_PP, H_RR, H_PR = 3.6207, 1.9527, -2.6270 eV/angstrom^2
frozen Q: Hessian eigenvalues = 0.0306, 5.5429 eV/angstrom^2
Landau alpha, gamma = 2.10, 2.00 (dimensionless)
Landau polar minimum P, Q, R = 0.89560, 1.45105, 0.89560
Landau polar energy = -0.266124 (dimensionless)
Landau nonpolar energy = -0.250000 (dimensionless)
Landau nonpolar Hessian eigenvalues = 0.1000, 2.0000, 4.1000
Landau control gamma=0: |P| = 0.00000 (dimensionless)
done: every assertion held
```
